# Coupled plasmon-phonon modes in n-type 3C-SiC

## Question

In a doped polar semiconductor, longitudinal lattice vibrations and free-electron oscillations both produce an electric field along the wave vector. Each therefore drives the other. Consider n-type cubic silicon carbide, 3C-SiC, with these long-wave frequencies:

- transverse optical phonon, $\omega_T=796$ cm⁻¹;
- longitudinal optical phonon without free electrons, $\omega_L=972$ cm⁻¹;
- plasmon screened by the high-frequency dielectric constant $\varepsilon_\infty$, $\omega_p=400$ cm⁻¹.

Algebra is in atomic units ($\hbar=e=m_e=4\pi\epsilon_{\rm vac}=1$), and oscillating quantities vary as $e^{-i\omega t}$. Frequencies are quoted as wavenumbers; since every term of the frequency equation has the same dimension, wavenumbers may be inserted directly. Damping and the size of the wave vector are neglected until parts (e) and (f).

## (a) Derive the dielectric function of the lattice and the free electrons.

**Answer.** Let $u$ be the displacement of the positive sublattice relative to the negative one, $M$ the reduced mass of the two atoms, $Z$ their effective charge and $N$ the number of cells per volume. A long-wave transverse phonon has no macroscopic electric field when retardation is neglected, so its restoring force is $-M\omega_T^2u$. With a field $E$ present,

$$M\ddot u=-M\omega_T^2u+ZE .$$

Since $\ddot u=-\omega^2u$,

$$u=\frac{ZE}{M(\omega_T^2-\omega^2)} .$$

The conduction band has three equivalent valleys, each holding one third of the electron density $n$. The valley axes lie along the three cubic axes. Averaging the inverse mass tensors gives, for every field direction,

$$\frac1m=\frac13\left(\frac1{m_l}+\frac2{m_t}\right),$$

where $m_l$ and $m_t$ are the longitudinal and transverse valley masses. The mean electron displacement $x$ along the field obeys $m\ddot x=-E$, because the electron charge is $-1$. Hence $x=E/(m\omega^2)$, and the electron polarization is $-nx$.

The bound electrons contribute $\varepsilon_\infty$, so

$$D=\varepsilon_\infty E+4\pi NZu-4\pi nx .$$

Substituting the displacements and dividing by $E$,

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{4\pi NZ^2/M}{\omega_T^2-\omega^2}-\frac{4\pi n}{m\omega^2}.$$

Define $\omega_p^2=4\pi n/(\varepsilon_\infty m)$ and $A=4\pi NZ^2/(\varepsilon_\infty M)$. Then

$$\frac{\varepsilon(\omega)}{\varepsilon_\infty}=1+\frac{A}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}.$$

To find $A$, consider a longitudinal wave in the undoped crystal. With no external charge, $\nabla\cdot\mathbf D=0$, so the component of $\mathbf D$ along the wave vector vanishes. The field is not zero, which requires $\varepsilon=0$. At $\omega=\omega_L$ and $n=0$ this reads $1+A/(\omega_T^2-\omega_L^2)=0$, or $A=\omega_L^2-\omega_T^2$. Combining the first two terms,

$$\frac{\varepsilon(\omega)}{\varepsilon_\infty}=\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}.$$

The plasmon is screened by $\varepsilon_\infty$ because the lattice response appears separately. Using the static constant in $\omega_p$ would count the lattice twice.

## (b) Find the two longitudinal frequencies.

**Answer.** The condition $\varepsilon(\omega)=0$ also holds in the doped crystal. With $y=\omega^2$ it becomes

$$\frac{\omega_L^2-y}{\omega_T^2-y}=\frac{\omega_p^2}{y}.$$

Multiplication by both denominators gives $y(\omega_L^2-y)=\omega_p^2(\omega_T^2-y)$, or

$$y^2-(\omega_L^2+\omega_p^2)y+\omega_p^2\omega_T^2=0 .$$

Neither $y=0$ nor $y=\omega_T^2$ solves this equation, so the multiplication has added no false root. The solutions are

$$\omega_\pm^2=\frac12\left[\omega_L^2+\omega_p^2\pm\sqrt{(\omega_L^2+\omega_p^2)^2-4\omega_p^2\omega_T^2}\right].$$

The squares, in cm⁻², are $\omega_T^2=633616$, $\omega_L^2=944784$ and $\omega_p^2=160000$. Therefore

$$\omega_L^2+\omega_p^2=1104784,$$

$$\sqrt{1104784^2-4(160000)(633616)}=902792 .$$

The two squared frequencies are

$$\omega_-^2=\frac{1104784-902792}{2}=100996,$$

$$\omega_+^2=\frac{1104784+902792}{2}=1003788 .$$

Taking positive square roots,

$$\omega_-\approx318\ \text{cm}^{-1},\qquad \omega_+\approx1002\ \text{cm}^{-1}.$$

The corresponding quantum energies are 0.0394 and 0.1242 eV. The constant term of the quadratic requires $\omega_+\omega_-=\omega_p\omega_T$. Numerically, $317.80\times1001.89\approx318400=400\times796$.

## (c) How much of each mode is electronic, and why do the frequencies move apart?

**Answer.** Setting $D=0$ gives the field produced by the displacements:

$$E=-\frac{4\pi}{\varepsilon_\infty}(NZu-nx).$$

Introduce $a=\sqrt{NM}\,u$ and $b=\sqrt{nm}\,x$. Their squared velocities, divided by two, are the kinetic energies per volume. This also holds for unequal valley masses: the common field gives all valleys the same momentum, and averaging their inverse masses gives $1/m$.

Substituting $E$ into the two equations of motion yields

$$\ddot a=-\omega_L^2a+gb,\qquad \ddot b=-\omega_p^2b+ga,$$

$$g=\frac{4\pi Z}{\varepsilon_\infty}\sqrt{\frac{Nn}{Mm}}=\omega_p\sqrt{\omega_L^2-\omega_T^2}.$$

The last equality follows from the definitions of $\omega_p^2$ and $A$. For a mode of frequency $\omega$, the equations become

$$(\omega_L^2-\omega^2)a=gb,\qquad (\omega_p^2-\omega^2)b=ga .$$

Their product gives $(\omega_L^2-\omega^2)(\omega_p^2-\omega^2)=g^2$. The electron share of the kinetic energy is therefore

$$\begin{aligned}
f&=\frac{b^2}{a^2+b^2}
=\frac{(\omega_L^2-\omega^2)^2}{g^2+(\omega_L^2-\omega^2)^2}\\
&=\frac{\omega_L^2-\omega^2}{\omega_L^2+\omega_p^2-2\omega^2}.
\end{aligned}$$

Since $\omega_L^2+\omega_p^2=\omega_+^2+\omega_-^2$, the lower mode has

$$f_-=\frac{\omega_L^2-\omega_-^2}{\omega_+^2-\omega_-^2}=\frac{944784-100996}{902792}=0.935 .$$

For the upper mode, $f_+=1-f_-=0.065$. The lower mode is mainly a plasmon and the upper mainly a phonon.

In the lower mode $\omega_-<\omega_L$, so $a$ and $b$ have the same sign when $Z>0$. The electrons move with the positive sublattice, and the two polarizations oppose each other. This weakens the field that restores the electrons and lowers their frequency from 400 to 318 cm⁻¹. In the upper mode the displacements have opposite signs. The polarizations add, and the frequency rises from 972 to 1002 cm⁻¹.

## (d) Examine low and high density, and show that no mode lies between $\omega_T$ and $\omega_L$.

**Answer.** As $\omega_p\to0$, the upper root tends to $\omega_L$. The product rule then gives

$$\omega_-=\frac{\omega_p\omega_T}{\omega_+}\to\omega_p\frac{\omega_T}{\omega_L}.$$

The undoped dielectric function at zero frequency gives $\varepsilon_0=\varepsilon_\infty\omega_L^2/\omega_T^2$. Thus $\omega_-^2\to4\pi n/(\varepsilon_0m)$: a slow plasmon is screened by the full static lattice response. At $\omega_p=400$ cm⁻¹ this limit gives 327.6 cm⁻¹, about 3% above the solution in (b). The ratio of the solution to the estimate is $\omega_L/\omega_+=0.970$, which accounts for the difference.

At high density $\omega_+/\omega_p\to1$. The product rule then gives $\omega_-\to\omega_T$, because the electrons screen the field that had raised the longitudinal phonon above the transverse one.

Call the quadratic in (b) $Q(y)$. Its values at the phonon frequencies are

$$Q(\omega_T^2)=-\omega_T^2(\omega_L^2-\omega_T^2)<0,$$

$$Q(\omega_L^2)=-\omega_p^2(\omega_L^2-\omega_T^2)<0 .$$

A quadratic with positive leading coefficient is negative between its roots. Hence $\omega_-<\omega_T<\omega_L<\omega_+$ for every nonzero density in this undamped model. With the phonon frequencies fixed:

| $\omega_p$ (cm⁻¹) | $\omega_-$ (cm⁻¹) | $\omega_+$ (cm⁻¹) |
|---:|---:|---:|
| 200 | 162.6 | 978.9 |
| 400 | 317.8 | 1001.9 |
| 800 | 566.4 | 1124.3 |
| 1600 | 740.8 | 1719.3 |

The lower branch changes from a plasmon towards a phonon at $\omega_T$, while the upper branch changes from a phonon towards a plasmon.

## (e) Estimate the carrier density and the effect of collisions.

Use the rough values $\varepsilon_\infty=6.5$, $m_l=0.68$, $m_t=0.25$, mobility $\mu=100$ cm²/(V s) and phonon damping $\Gamma=5$ cm⁻¹.

**Answer.** The optical mass follows from

$$\frac1m=\frac13\left(\frac1{0.68}+\frac2{0.25}\right),\qquad m=0.317 .$$

Inverting the definition of $\omega_p$ gives $n=\varepsilon_\infty m\omega_p^2/(4\pi)$. After conversion from atomic units, $n=3.67\times10^{18}$ cm⁻³.

With collision rate $\gamma$, the electron equation is $m(\ddot x+\gamma\dot x)=-E$. In a steady field $\ddot x=0$, so the drift speed per unit field is $\mu=1/(m\gamma)$, and $\gamma=1/(m\mu)$. Expressed as a wavenumber, $\gamma=295$ cm⁻¹. This assumes that the steady-field collision rate also applies at the mode frequencies.

Friction replaces $\omega^2$ by $W_e=\omega^2+i\gamma\omega$ in the electron response and by $W_i=\omega^2+i\Gamma\omega$ in the lattice response. The mode condition becomes

$$(W_i-\omega_L^2)W_e=\omega_p^2(W_i-\omega_T^2).$$

This is a fourth-degree polynomial in $\omega$, whose roots were found numerically. The energy decays as $e^{2\,{\rm Im}(\omega)t}$. The full width listed below is this decay rate, $-2\,{\rm Im}\,\omega$. It approaches the full width at half maximum of a spectral line when damping is weak. For the broad lower mode the two differ: the loss function introduced below has a lower line about 250 cm⁻¹ wide, against the 277 cm⁻¹ in the table.

| Mode | Real part (cm⁻¹) | Full width (cm⁻¹) |
|---|---:|---:|
| lower | 287 | 277 |
| upper | 999 | 22 |

The weak-damping limit explains the contrast. Friction removes energy at $\gamma$ times twice the electron kinetic energy. In a harmonic mode, twice the mean kinetic energy equals the total energy. The electronic contribution to the width is thus $\gamma f$, and the lattice contribution is $\Gamma(1-f)$. These add to about 276 cm⁻¹ for the lower mode and 24 cm⁻¹ for the upper, close to the numerical widths.

The response to a longitudinal probe that couples to the total charge is governed by the loss function ${\rm Im}(-1/\varepsilon)$. Scanning this function numerically gives maxima near 281 and 1000 cm⁻¹. The lower maximum is 11% below the undamped 318 cm⁻¹. Because the lower line is broad, its peak depends on the factor that multiplies the loss function. The power absorbed from a drive of fixed amplitude $D$ is $\omega\,{\rm Im}(-1/\varepsilon)|D|^2/(8\pi)$ per volume and peaks near 310 cm⁻¹. A scattering spectrum carries the thermal factor $1/(1-e^{-\omega/k_BT})$, which at 300 K moves the peak to about 265 cm⁻¹. The narrow upper peak stays near 1000 cm⁻¹ in all three cases. A Raman spectrum can have a different shape, because light may couple separately to the lattice and the electrons.

## (f) Estimate the thermal shift in backscattering at 300 K.

Take a laser wavelength $\lambda=532$ nm, a rough refractive index $n_r=2.65$, and a wave vector along a cubic axis. Neglect collisions in this part.

**Answer.** Reversing the light's direction inside the crystal transfers, with the small frequency change neglected,

$$q=\frac{4\pi n_r}{\lambda}=\frac{4\pi(2.65)}{532\ \text{nm}}=0.0626\ \text{nm}^{-1}.$$

An electron stream of velocity $v$ along $q$ experiences the frequency $\omega-qv$. Its response therefore contains

$$\frac1{(\omega-qv)^2}=\frac1{\omega^2}\left(1+\frac{2qv}{\omega}+\frac{3q^2v^2}{\omega^2}+\cdots\right).$$

The linear term averages to zero. In a valley of mass $m_v$ along $q$, $\langle v^2\rangle=k_BTR/m_v$, where $R$ corrects the classical mean energy for Fermi statistics. Averaging the response over valleys changes $\omega_p^2/\omega^2$ to $(\omega_p^2/\omega^2)(1+S/\omega^2)$, with

$$S=3q^2k_BTR\,\frac{\langle1/m_v^2\rangle}{\langle1/m_v\rangle}.$$

To find $R$, the Fermi level is fixed by

$$n=6\left(\frac{m_dk_BT}{2\pi}\right)^{3/2}F_{1/2}(\eta),$$

where the 6 counts three valleys and two spins, $m_d=(m_lm_t^2)^{1/3}=0.349$, and $\eta$ is the Fermi level measured from the band edge in units of $k_BT$. The normalized Fermi integral is

$$F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-\eta}},$$

in which $\Gamma(j+1)$ is the gamma function. Numerical solution puts the Fermi level 0.035 eV below the band edge and gives $R=F_{3/2}/F_{1/2}=1.042$. Degeneracy thus raises the mean energy by about 4%. With these values $S=5660$ cm⁻².

To order $q^2$, the electron term can be written $\omega_p^2/(\omega^2-S)$. The mode equation is then

$$(y-S)(y-\omega_L^2)=\omega_p^2(y-\omega_T^2).$$

Its roots lie 8 cm⁻¹ above the earlier lower frequency and 0.2 cm⁻¹ above the upper one. Keeping all orders in $q$ raises the lower shift to 8.6 cm⁻¹. The estimate also treats the electrons as moving independently in the mean field. At this density the Coulomb energy at the mean electron spacing is 1.4 to 2.1 times $k_BT$, depending on whether $\varepsilon_0$ or $\varepsilon_\infty$ screens it, so correlations may lower $S$ by roughly 10%. For these parameters the thermal shift of the lower mode is smaller than its collision shift, and has the opposite sign.

## (g) Relate the result to a real doped crystal.

**Answer.** The phonon frequencies are those of 3C-SiC, and the other material values are rough. Of the two corrections to the mode frequencies estimated above, collisions and thermal motion, electron damping by collisions is the larger at the assumed mobility. The collision shift falls roughly as $1/\mu^2$, and for the lower mode it drops below the thermal shift once $\mu$ exceeds about 190 cm²/(V s). At the assumed mobility it moves the real part of the lower frequency by about 31 cm⁻¹, or 10% of the undamped value, and makes the mode almost as wide as its frequency. The upper frequency moves by about 3 cm⁻¹, or 0.3%. The value 318 cm⁻¹ is therefore the undamped mode frequency, not a predicted sharp line.

The free-electron density is also not necessarily the donor density. For a rough donor depth of 0.050 eV, the Fermi level lies $0.050-0.035=0.015$ eV above the donor level. Counting only the lowest orbital state of the donor, with its two spin states, the ratio of neutral to ionized donors is $2e^{0.015/0.0259}\approx3.6$. Without compensating acceptors, isolated donors would then have to number about $1.7\times10^{19}$ cm⁻³ to supply the required electrons. This is a low estimate: the three valleys also give bound donor states somewhat above the lowest one, and electrons held there would raise the number needed.

That estimate undermines its own assumption. If $m_d$ is used as a single isotropic mass, a hydrogen-like donor has orbit radius $a_D=\varepsilon_0/m_d$ in atomic units. With $\varepsilon_0=9.69$ this is 1.47 nm. The rough Mott criterion $n_c^{1/3}a_D=0.26$ places the loss of isolated bound states near $5.5\times10^{18}$ cm⁻³, below the calculated donor density. The given plasmon frequency therefore fixes the free-electron density for the chosen mass and $\varepsilon_\infty$, but this simple model does not fix the donor concentration.
